# Adatom diffusion tensor from the slowest eigenvalue of the hop-rate matrix: verification in Python

```python
"""
Result under test: for one adatom hopping on a lattice with several sites per cell,
the slowest eigenvalue of the Bloch-transformed rate matrix M(k) is
    lambda(k) = -i k.v - k.D.k + ...,
where v is the drift and D the diffusion tensor (half the growth rate of the
position covariance). D also follows from one linear solve at k = 0.

rates[L1+1, L2+1, j, i] : hop rate from site i to site j, (L1, L2) cells away
disp[L1+1, L2+1, j, i]  : the hop vector of that hop
cell : rows are the lattice vectors;  sites : positions inside the cell
Example units: nm, eV, s, K; main results also in cm^2/s.
"""
import numpy as np
from scipy import constants, sparse
from scipy.sparse.linalg import expm_multiply


def displacements(cell, sites):
    steps = np.array([-1, 0, 1])
    lattice = steps[:, None, None] * cell[0] + steps[None, :, None] * cell[1]
    return lattice[:, :, None, None, :] + sites[:, None, :] - sites[None, :, :]


def bloch_matrix(rates, disp, k):
    hops = (rates * np.exp(-1j * (disp @ np.asarray(k, float)))).sum(axis=(0, 1))
    return hops - np.diag(rates.sum(axis=(0, 1, 2)))


def slowest(matrix):
    values = np.linalg.eigvals(matrix)
    return values[np.argmax(values.real)]


def curvature_tensor(rates, disp, h):
    """Diffusion tensor from eigenvalues at small k, Richardson extrapolated."""
    def raw(s):
        def f(x, y):
            k = np.array([x, y]) * s
            return -slowest(bloch_matrix(rates, disp, k)).real / s**2
        mixed = (f(1, 1) - f(1, -1)) / 4
        return np.array([[f(1, 0), mixed], [mixed, f(0, 1)]])
    return (4 * raw(h) - raw(2 * h)) / 3


def solve_tensor(rates, disp):
    """Perturbation result: returns D, its bare part, drift, occupations."""
    m0 = bloch_matrix(rates, disp, [0, 0]).real
    n = len(m0)
    shift = np.abs(m0).max()
    occ = np.linalg.solve(m0 - shift * np.ones((n, n)) / n, -shift * np.ones(n) / n)
    first = np.einsum('xyji,xyjia->aji', rates, disp)
    bare = 0.5 * np.einsum('xyji,xyjia,xyjib,i->ab', rates, disp, disp, occ)
    site_drift = first.sum(axis=1)
    drift = site_drift @ occ
    source = first @ occ - drift[:, None] * occ
    response = np.linalg.solve(m0 - shift * np.outer(occ, np.ones(n)), source.T)
    corr = site_drift @ response
    return bare - (corr + corr.T) / 2, bare, drift, occ


def rel_diff(a, b):
    return np.abs(a - b).max() / np.abs(b).max()


# ---- random oblique network without detailed balance: three independent roads
rng = np.random.default_rng(7)
cell_r = np.array([[1.0, 0.0], [0.3, 0.9]])
sites_r = rng.random((3, 2)) @ cell_r
rates_r = rng.random((3, 3, 3, 3))**3
rates_r[1, 1][np.diag_indices(3)] = 0.0
disp_r = displacements(cell_r, sites_r)
D_solve, bare_r, v_solve, occ_r = solve_tensor(rates_r, disp_r)
D_curv = curvature_tensor(rates_r, disp_r, 0.02)

half = 40
size = 2 * half + 1
generator = sparse.kron(sparse.identity(size**2),
                        -np.diag(rates_r.sum(axis=(0, 1, 2))), format='csr')
for L1 in (-1, 0, 1):
    for L2 in (-1, 0, 1):
        move = sparse.kron(sparse.eye(size, k=-L1), sparse.eye(size, k=-L2))
        generator = generator + sparse.kron(move, rates_r[L1 + 1, L2 + 1], format='csr')
generator = generator.tocsr()
c1, c2 = np.meshgrid(np.arange(size) - half, np.arange(size) - half, indexing='ij')
cells_xy = np.stack([c1.ravel(), c2.ravel()], axis=1) @ cell_r
points = (cells_xy[:, None, :] + sites_r[None, :, :]).reshape(-1, 2)


def moments(prob):
    mean = prob @ points
    return mean, (points * prob[:, None]).T @ points - np.outer(mean, mean)


start = np.zeros(len(points))
start[(half * size + half) * 3] = 1.0
t_first, t_gap = 3.0, 2.0
prob1 = expm_multiply(generator * t_first, start)
prob2 = expm_multiply(generator * t_gap, prob1)
assert abs(prob2.sum() - 1) < 1e-8
mean1, cov1 = moments(prob1)
mean2, cov2 = moments(prob2)
D_real = (cov2 - cov1) / (2 * t_gap)
v_real = (mean2 - mean1) / t_gap
assert rel_diff(D_solve, D_real) < 1e-5
assert rel_diff(D_curv, D_real) < 1e-5
assert rel_diff(v_solve, v_real) < 1e-5
k_small = 1e-4
v_eig = np.array([-slowest(bloch_matrix(rates_r, disp_r, k_small * e)).imag / k_small
                  for e in np.eye(2)])
assert np.abs(v_eig - v_real).max() < 1e-5

# ---- random network with detailed balance: real spectrum, correlation lowers D
weights = rng.random(3) + 0.2
weights /= weights.sum()
draw = rng.random((3, 3, 3, 3))**3
draw[1, 1][np.diag_indices(3)] = 0.0
conduct = draw + draw[::-1, ::-1].transpose(0, 1, 3, 2)
rates_b = conduct / weights
D_b, bare_b, v_b, occ_b = solve_tensor(rates_b, disp_r)
assert np.abs(occ_b - weights).max() < 1e-12 and np.abs(v_b).max() < 1e-11
assert np.abs(np.linalg.eigvals(bloch_matrix(rates_b, disp_r, [0.9, -0.4])).imag).max() < 1e-10
assert np.linalg.eigvalsh(bare_b - D_b).min() > -1e-12
assert rel_diff(curvature_tensor(rates_b, disp_r, 0.02), D_b) < 1e-5

# ---- disconnected network: the slowest branch is not a quadratic form
rates_d = np.zeros((3, 3, 2, 2))
rates_d[0, 1, 0, 0] = rates_d[2, 1, 0, 0] = 1.0
rates_d[1, 0, 1, 1] = rates_d[1, 2, 1, 1] = 1.0
disp_d = displacements(np.eye(2), np.zeros((2, 2)))


def branch(x, y):
    return slowest(bloch_matrix(rates_d, disp_d, [0.01 * x, 0.01 * y])).real / 0.01**2


diagonal_sum = branch(1, 1) + branch(1, -1)
axis_sum = 2 * (branch(1, 0) + branch(0, 1))
assert abs(diagonal_sum - axis_sum) > 1.0

# ---- worked example: dimerized 2x1 surface; x across the rows, y along them
kB = constants.k / constants.e
ax, ay = 0.92, 0.46
nu = 1e13
temperature = 550.0
site_names = ['T', 'S', "S'", 'R']
energy = np.array([0.0, 0.15, 0.15, 0.10])
ts_TS, ts_SR, ts_TT = 0.50, 0.70, 0.60
cell = np.diag([ax, ay])
sites = np.array([[0.5, 0.0], [0.25, 0.0], [0.75, 0.0], [0.0, 0.5]]) @ cell
disp = displacements(cell, sites)


def surface_rates(T, barrier_SR=ts_SR, long_fraction=0.0):
    rates = np.zeros((3, 3, 4, 4))

    def link(i, j, L1, L2, ts, weight=1.0):
        rates[1 + L1, 1 + L2, j, i] += weight * nu * np.exp(-(ts - energy[i]) / (kB * T))
        rates[1 - L1, 1 - L2, i, j] += weight * nu * np.exp(-(ts - energy[j]) / (kB * T))

    link(0, 1, 0, 0, ts_TS)
    link(0, 2, 0, 0, ts_TS)
    link(0, 0, 0, 1, ts_TT)
    for L2 in (0, -1):
        link(1, 3, 0, L2, barrier_SR, 1 - long_fraction)
        link(2, 3, 1, L2, barrier_SR, 1 - long_fraction)
    for L2 in (1, -1):
        link(1, 2, -1, L2, barrier_SR, long_fraction)
    return rates


def closed_form(T):
    beta = 1 / (kB * T)
    Z = np.exp(-beta * energy).sum()
    c_TS, c_SR, c_TT = nu * np.exp(-beta * np.array([ts_TS, ts_SR, ts_TT]))
    return np.array([ax**2 / (Z * (2 / c_TS + 1 / c_SR)), ay**2 * (c_TT + c_SR) / Z])


rates = surface_rates(temperature)
D, bare, drift, occ = solve_tensor(rates, disp)
kT = kB * temperature
boltz = np.exp(-energy / kT)
assert np.abs(occ - boltz / boltz.sum()).max() < 1e-10
assert rel_diff(np.diag(D), closed_form(temperature)) < 1e-9
assert abs(D[0, 1]) < 1e-9 * D[0, 0]
assert rel_diff(curvature_tensor(rates, disp, 0.05 / ax), D) < 1e-5

# moving the side sites inside the cell changes the bare part, not D
moved = np.array([[0.5, 0.0], [0.40, 0.0], [0.60, 0.0], [0.0, 0.5]]) @ cell
D_moved, bare_moved, _, _ = solve_tensor(rates, displacements(cell, moved))
assert rel_diff(D_moved, D) < 1e-9
assert rel_diff(bare_moved, bare) > 0.1

# crystal turned counterclockwise by 45 degrees, axes fixed: eigenvalue curvature against the rotated tensor
turn = np.array([[1, -1], [1, 1]]) / np.sqrt(2)
D_turned = turn @ D @ turn.T
disp_turned = displacements(cell @ turn.T, sites @ turn.T)
assert rel_diff(curvature_tensor(rates, disp_turned, 0.05 / ax), D_turned) < 1e-5

# error of the plain one-step curvature against the step size
step_sizes = 10.0 ** -np.arange(6)
step_errors = []
for s in step_sizes:
    k = s / ax
    estimate = -slowest(bloch_matrix(rates, disp, [k, 0])).real / k**2
    step_errors.append(abs(estimate / D[0, 0] - 1))
assert 80 < step_errors[1] / step_errors[2] < 120
assert step_errors[5] > step_errors[3]

# apparent activation energies against weighted transition level minus mean site energy
dT = 0.5
D_hot = np.diag(solve_tensor(surface_rates(temperature + dT), disp)[0])
D_cold = np.diag(solve_tensor(surface_rates(temperature - dT), disp)[0])
inverse_gap = 1 / (kB * (temperature - dT)) - 1 / (kB * (temperature + dT))
E_app = np.log(D_hot / D_cold) / inverse_gap
resist = np.array([2 * np.exp(ts_TS / kT), np.exp(ts_SR / kT)])
conducts = np.exp(-np.array([ts_TT, ts_SR]) / kT)
mean_site = occ @ energy
E_weighted = np.array([resist @ [ts_TS, ts_SR] / resist.sum(),
                       conducts @ [ts_TT, ts_SR] / conducts.sum()]) - mean_site
assert np.abs(E_app - E_weighted).max() < 1e-5

# ---- size of neglected effects
spectrum = np.sort(np.linalg.eigvals(bloch_matrix(rates, disp, [0, 0])).real)
gap = -spectrum[-2]
k10 = 2 * np.pi / 10.0
departure = -slowest(bloch_matrix(rates, disp, [k10, 0])).real / (D[0, 0] * k10**2) - 1

E_des = 1.2
loss = nu * np.exp(-(E_des - energy) / kT)
loss_rate = -slowest(bloch_matrix(rates, disp, [0, 0]) - np.diag(loss)).real
assert abs(loss_rate / (occ @ loss) - 1) < 1e-3
diffusion_length = np.sqrt(D[0, 0] / loss_rate)

terrace, arrivals = 100.0, 2.0
nodes = 400
dx = terrace / (nodes + 1)
laplace = (np.diag(-2 * np.ones(nodes)) + np.diag(np.ones(nodes - 1), 1)
           + np.diag(np.ones(nodes - 1), -1)) / dx**2
profile = np.linalg.solve(-D[0, 0] * laplace, arrivals * np.ones(nodes))
crowding = profile.sum() * dx / terrace
assert abs(crowding / (arrivals * terrace**2 / (12 * D[0, 0])) - 1) < 1e-4

quantum = (constants.h * nu / (constants.k * temperature))**2 / 24
D_long = solve_tensor(surface_rates(temperature, long_fraction=0.1), disp)[0]
D_shift = solve_tensor(surface_rates(temperature, barrier_SR=ts_SR + 0.05), disp)[0]
long_ratio = np.diag(D_long) / np.diag(D)
shift_ratio = np.diag(D_shift) / np.diag(D)

# ---- printed numbers
to_cm2 = 1e-14


def show3(t):
    return f"{t[0, 0]:.6f} {t[1, 1]:.6f} {t[0, 1]:.6f}"


print("Random network, no detailed balance (dimensionless)")
print(" D xx yy xy, real-space covariance:", show3(D_real))
print(" D xx yy xy, eigenvalue curvature :", show3(D_curv))
print(" D xx yy xy, linear solve         :", show3(D_solve))
print(f" drift x y, real space  : {v_real[0]:.6f} {v_real[1]:.6f}")
print(f" drift x y, linear solve: {v_solve[0]:.6f} {v_solve[1]:.6f}")
print("Disconnected network, slowest branch / (k step)^2 (dimensionless)")
print(f" sum over diagonals {diagonal_sum:.4f}, twice sum over axes {axis_sum:.4f}")
print("Example inputs")
print(f" cell ax, ay = {ax}, {ay} nm; T = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f" attempt frequency = {nu:.1e} 1/s")
print(" site energies T S S' R =", *energy, "eV")
print(f" transition levels TS SR TT = {ts_TS} {ts_SR} {ts_TT} eV")
print("Example results")
for name, p, g in zip(site_names, occ, rates.sum(axis=(0, 1, 2))):
    print(f" site {name}: occupation {p:.5f}, exit rate {g:.4e} 1/s")
print(f" single-hop rates T->S {rates[1, 1, 1, 0]:.4e}, S->T {rates[1, 1, 0, 1]:.4e} 1/s")
print(f" single-hop rates S->R {rates[1, 1, 3, 1]:.4e}, R->S {rates[1, 1, 1, 3]:.4e} 1/s")
print(f" single-hop rate T->T {rates[1, 2, 0, 0]:.4e} 1/s")
print(f" slowest relaxation rate inside the cell = {gap:.4e} 1/s")
print(f" D_xx = {D[0, 0]:.4e} nm^2/s = {D[0, 0] * to_cm2:.4e} cm^2/s")
print(f" D_yy = {D[1, 1]:.4e} nm^2/s = {D[1, 1] * to_cm2:.4e} cm^2/s")
print(f" anisotropy D_yy/D_xx = {D[1, 1] / D[0, 0]:.4f}")
print(f" bare part xx, yy = {bare[0, 0]:.4e}, {bare[1, 1]:.4e} nm^2/s")
print(f" bare/D xx, yy = {bare[0, 0] / D[0, 0]:.4f}, {bare[1, 1] / D[1, 1]:.4f}")
print(" side sites moved from 0.25, 0.75 to 0.40, 0.60 of ax:")
print(f"  bare xx = {bare_moved[0, 0]:.4e}, D_xx = {D_moved[0, 0]:.4e} nm^2/s")
print(f" crystal turned 45 deg counterclockwise, axes fixed: diagonal {D_turned[0, 0]:.4e} nm^2/s")
print(f"  off-diagonal {D_turned[0, 1]:.4e} nm^2/s")
print(f" apparent activation energy x, y = {E_app[0]:.4f}, {E_app[1]:.4f} eV")
print(f" mean site energy = {mean_site:.5f} eV")
for T in (500.0, 550.0, 600.0):
    dxx, dyy = np.diag(solve_tensor(surface_rates(T), disp)[0]) * to_cm2
    print(f" T = {T:.0f} K: D_xx {dxx:.3e}, D_yy {dyy:.3e} cm^2/s")
print("Relative error of one-step curvature, D_xx")
for s, err in zip(step_sizes, step_errors):
    print(f" k*ax = {s:.0e}: {err:.1e}")
print("Neglected effects")
print(f" departure from k^2 law at 10 nm wavelength = {100 * departure:.2f} %")
print(f" evaporation level {E_des} eV: lifetime {1e3 / loss_rate:.3f} ms")
print(f"  diffusion length along x, sqrt(D_xx*lifetime) = {diffusion_length:.1f} nm")
print(f" growth {arrivals:.0f} atoms/(cell s), terrace {terrace:.0f} nm:")
print(f"  mean adatoms per cell if meeting adatoms never bind = {crowding:.2e}")
print(f" quantum correction to a rate, unstable barrier mode only = {100 * quantum:.2f} %")
print(f" 10 % long jumps over R: D ratio x, y = {long_ratio[0]:.4f}, {long_ratio[1]:.4f}")
print(f" SR level +0.05 eV: D ratio x, y = {shift_ratio[0]:.4f}, {shift_ratio[1]:.4f}")
print(f" lowest barrier (S to T) / kT = {(ts_TS - energy[1]) / kT:.2f}")
print("all assertions hold")
```

It prints:

```
Random network, no detailed balance (dimensionless)
 D xx yy xy, real-space covariance: 2.111227 1.392151 0.090039
 D xx yy xy, eigenvalue curvature : 2.111227 1.392151 0.090039
 D xx yy xy, linear solve         : 2.111227 1.392151 0.090039
 drift x y, real space  : 0.686547 0.090977
 drift x y, linear solve: 0.686547 0.090977
Disconnected network, slowest branch / (k step)^2 (dimensionless)
 sum over diagonals -2.0000, twice sum over axes 0.0000
Example inputs
 cell ax, ay = 0.92, 0.46 nm; T = 550 K; kT = 0.04740 eV
 attempt frequency = 1.0e+13 1/s
 site energies T S S' R = 0.0 0.15 0.15 0.1 eV
 transition levels TS SR TT = 0.5 0.7 0.6 eV
Example results
 site T: occupation 0.82940, exit rate 5.8765e+08 1/s
 site S: occupation 0.03502, exit rate 6.3893e+09 1/s
 site S': occupation 0.03502, exit rate 6.3893e+09 1/s
 site R: occupation 0.10056, exit rate 1.2709e+08 1/s
 single-hop rates T->S 2.6205e+08, S->T 6.2068e+09 1/s
 single-hop rates S->R 9.1248e+07, R->S 3.1773e+07 1/s
 single-hop rate T->T 3.1773e+07 1/s
 slowest relaxation rate inside the cell = 1.3779e+08 1/s
 D_xx = 2.6272e+06 nm^2/s = 2.6272e-08 cm^2/s
 D_yy = 6.2523e+06 nm^2/s = 6.2523e-08 cm^2/s
 anisotropy D_yy/D_xx = 2.3799
 bare part xx, yy = 2.3671e+07, 6.2523e+06 nm^2/s
 bare/D xx, yy = 9.0100, 1.0000
 side sites moved from 0.25, 0.75 to 0.40, 0.60 of ax:
  bare xx = 5.4100e+06, D_xx = 2.6272e+06 nm^2/s
 crystal turned 45 deg counterclockwise, axes fixed: diagonal 4.4398e+06 nm^2/s
  off-diagonal -1.8126e+06 nm^2/s
 apparent activation energy x, y = 0.6737, 0.5903 eV
 mean site energy = 0.02056 eV
 T = 500 K: D_xx 6.299e-09, D_yy 1.795e-08 cm^2/s
 T = 550 K: D_xx 2.627e-08, D_yy 6.252e-08 cm^2/s
 T = 600 K: D_xx 8.543e-08, D_yy 1.762e-07 cm^2/s
Relative error of one-step curvature, D_xx
 k*ax = 1e+00: 6.0e-02
 k*ax = 1e-01: 6.0e-04
 k*ax = 1e-02: 6.0e-06
 k*ax = 1e-03: 3.1e-08
 k*ax = 1e-04: 2.0e-05
 k*ax = 1e-05: 9.8e-04
Neglected effects
 departure from k^2 law at 10 nm wavelength = -2.00 %
 evaporation level 1.2 eV: lifetime 2.986 ms
  diffusion length along x, sqrt(D_xx*lifetime) = 88.6 nm
 growth 2 atoms/(cell s), terrace 100 nm:
  mean adatoms per cell if meeting adatoms never bind = 6.34e-04
 quantum correction to a rate, unstable barrier mode only = 3.17 %
 10 % long jumps over R: D ratio x, y = 1.0969, 1.0108
 SR level +0.05 eV: D ratio x, y = 0.3548, 0.9295
 lowest barrier (S to T) / kT = 7.38
all assertions hold
```
